**Chambers' relation and the total bandwidth of the Harper model**

For coprime \(p,q\), the program asserts that \(\det(E-H)=P(E)-2\cos qk_x-2\lambda^q\cos qk_y\) at sampled energies and wave vectors, where \(H\) is the Harper matrix at flux \(p/q\), \(\lambda\) the hopping ratio and \(P\) a polynomial independent of \(k\). For \(\lambda=1\) it asserts that the eigenvalues at \((0,0)\) and \((\pi/q,\pi/q)\) reproduce the band edges found by a zone scan for three fractions. It compares \(P\) at \(p=1\) with its semiclassical form and asserts that the error falls from \(q=20\) to 40 and from 21 to 41. The limit \(32G/\pi=9.3299\) for \(q\) times the total width \(W\), in units of the hopping and with \(G\) Catalan's constant, is compared with quadrature and with diagonalization. The weighted mean of \(qW\) for \(q=400\) and 401 is 9.3299, while golden-mean fractions give numerical support for the same limit. For a GaAs superlattice, the program asserts that the weak-potential problem with many Landau levels reduces to the Harper matrix. At the example's full potential, level mixing changes the total width from 0.434 to 0.454 meV but makes the two equal gaps strongly unequal.

## Check in Python

```python
"""
Harper model at flux fraction p/q, energies in units of the hopping t.
Results under test:
  det(E - H(kx,ky)) = P(E) - 2 cos(q kx) - 2 lam^q cos(q ky)   (Chambers)
  for lam = 1 all band edges are eigenvalues at (0,0) and (pi/q,pi/q)
  q * (total bandwidth W) -> 32 G / pi, G = Catalan's constant
Symbols: lam = ratio of the two cosine strengths, u = q E / 4.
The example is a GaAs electron gas in a square superlattice, where
p/q is the inverse number of flux quanta per cell.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.special import loggamma, digamma


def harper(p, q, kx, ky, lam=1.0):
    shift = np.roll(np.eye(q), 1, axis=0) * np.exp(1j * kx)
    site = np.arange(q)
    onsite = 2 * lam * np.cos(ky + 2 * np.pi * p * site / q)
    return shift + shift.conj().T + np.diag(onsite)


def determinant(E, p, q, kx, ky, lam=1.0):
    return np.linalg.det(E * np.eye(q) - harper(p, q, kx, ky, lam)).real


def P_value(E, p, q, lam=1.0):
    # both cosines vanish at this k point
    return determinant(E, p, q, np.pi / (2 * q), np.pi / (2 * q), lam)


def band_edges(p, q):
    first = np.linalg.eigvalsh(harper(p, q, 0.0, 0.0))
    second = np.linalg.eigvalsh(harper(p, q, np.pi / q, np.pi / q))
    return np.minimum(first, second), np.maximum(first, second)


def scaled_width(p, q):
    low, high = band_edges(p, q)
    return q * np.sum(high - low)


# ---- Chambers' relation at general k, E and anisotropy
rng = np.random.default_rng(4)
chambers_error = 0.0
for p, q in [(1, 1), (1, 2), (1, 3), (2, 5), (3, 7), (3, 8)]:
    for lam in (1.0, 0.7):
        for _ in range(20):
            E = rng.uniform(-3, 3)
            kx, ky = rng.uniform(-np.pi, np.pi, 2)
            rhs = (P_value(E, p, q, lam) - 2 * np.cos(q * kx)
                   - 2 * lam**q * np.cos(q * ky))
            err = abs(determinant(E, p, q, kx, ky, lam) - rhs)
            chambers_error = max(chambers_error, err)
assert chambers_error < 1e-9
# the relation must fail for a fraction that is not reduced
unreduced = abs(determinant(1.0, 2, 4, 0.3, 0.7) - P_value(1.0, 2, 4)
                + 2 * np.cos(1.2) + 2 * np.cos(2.8))
assert unreduced > 0.1
print(f"Chambers relation, largest error: {chambers_error:.1e} (t^q)")
print(f"Violation for unreduced 2/4, E=1, k=(0.3,0.7): {unreduced:.3f} t^4")

# ---- two k points against a scan of the whole reduced zone
scan_error = 0.0
for p, q in [(1, 3), (2, 5), (3, 8)]:
    ks = np.linspace(0, 2 * np.pi / q, 41)
    stack = np.array([harper(p, q, a, b) for a in ks for b in ks])
    energies = np.linalg.eigvalsh(stack)
    low, high = band_edges(p, q)
    scan_error = max(scan_error, np.max(abs(energies.min(axis=0) - low)),
                     np.max(abs(energies.max(axis=0) - high)))
assert scan_error < 1e-10
print(f"Two-point edges against 41x41 k scan, error: {scan_error:.1e} t")

# ---- flux 1/3: polynomial and its edges
poly = np.poly(np.linalg.eigvalsh(harper(1, 3, np.pi / 6, np.pi / 6)))
low3, high3 = band_edges(1, 3)
roots = [np.roots(poly - np.array([0, 0, 0, c])).real for c in (4, -4)]
assert np.allclose(np.sort(np.concatenate(roots)),
                   np.sort(np.concatenate([low3, high3])), atol=1e-9)
assert np.allclose(poly, [1, 0, -6, 0], atol=1e-10)
print("P(E) for 1/3, coefficients of E^3,E^2,E,1:",
      " ".join(f"{c + 0.0:.3f}" for c in np.round(poly, 9)))
for j in range(3):
    print(f"1/3 band {j + 1}: {low3[j]:.4f} to {high3[j]:.4f} t")
print(f"1/3 total width W: {np.sum(high3 - low3):.4f} t; "
      f"q W: {scaled_width(1, 3):.4f} t")


# ---- semiclassical form of P for p = 1
def P_semiclassical(u, q):
    theta = (2 * u / np.pi * np.log(4 * q / np.pi)
             - 2 * loggamma(0.5 + 1j * u / np.pi).imag)
    return 4 * np.cosh(u) * np.cos(np.pi * q / 2 - theta)


u_grid = np.linspace(-3, 3, 121)
wkb_error = {}
for q in (20, 40, 21, 41):
    true_P = np.array([P_value(4 * u / q, 1, q) for u in u_grid])
    wkb_error[q] = np.max(abs(true_P - P_semiclassical(u_grid, q))
                          / (4 * np.cosh(u_grid)))
    print(f"Semiclassical P, q={q}: largest error / (4 cosh u) = "
          f"{wkb_error[q]:.5f}")
assert wkb_error[40] < 0.02 and wkb_error[41] < 0.02
assert wkb_error[40] < 0.4 * wkb_error[20]
assert wkb_error[41] < 0.4 * wkb_error[21]
print(f"q=40, u=1: P = {P_value(0.1, 1, 40):.4f}, "
      f"semiclassical {P_semiclassical(1.0, 40):.4f}")

# ---- limiting constant by quadrature
catalan = float(mp.catalan)
limit = 32 * catalan / np.pi
half_integral = quad(lambda u: np.arcsin(1 / np.cosh(u)), 0, 40,
                     epsabs=1e-11, limit=200)[0]
assert abs(16 / np.pi * half_integral - limit) < 1e-7
print(f"Catalan's constant G: {catalan:.7f}")
print(f"Limit 32 G/pi: {limit:.6f} t; by quadrature "
      f"{16 / np.pi * half_integral:.6f} t")


# ---- approach to the limit for p = 1
def predicted_width(q):
    big_log = np.log(4 * q / np.pi) - digamma(0.5)
    factor = np.pi**3 / 3 if q % 2 == 0 else -np.pi**3 / 6
    return limit + factor / big_log**2


width = {}
for q in (10, 11, 40, 41, 100, 101, 400, 401):
    width[q] = scaled_width(1, q)
    print(f"p/q=1/{q}: q W = {width[q]:.5f} t, "
          f"with log correction {predicted_width(q):.5f} t")
for q in (400, 401):
    assert abs(width[q] - predicted_width(q)) < 0.02
for q in (10, 40, 100, 400):
    mean = (width[q] + 2 * width[q + 1]) / 3
    print(f"Weighted mean for q={q},{q + 1}: {mean:.5f} t")
assert abs(mean - limit) < 0.01

# ---- golden-mean fractions, numerical evidence only
for p, q in [(34, 55), (55, 89), (89, 144), (144, 233), (233, 377)]:
    golden = scaled_width(p, q)
    assert abs(golden - limit) < 0.2
    print(f"p/q={p}/{q}: q W = {golden:.5f} t")

# ---- GaAs superlattice, three flux quanta per cell
meV = 1e-3 * sc.e
period, V0 = 100e-9, 0.5
mass_ratio, g_factor, permittivity = 0.067, 0.44, 12.9
mobility, temperature = 100.0, 0.05     # m2/Vs, K
q = 3
field = q * sc.h / (sc.e * period**2)
length = np.sqrt(sc.hbar / (sc.e * field))
K = 2 * np.pi / period
cyclotron = sc.hbar * sc.e * field / (mass_ratio * sc.m_e) / meV
hopping = V0 / 2 * np.exp(-(K * length)**2 / 4)

n_big = 60
lower = np.diag(np.sqrt(np.arange(1, n_big)), 1)
xi_x = length * (lower + lower.T) / np.sqrt(2)
xi_y = length * (lower - lower.T) / (1j * np.sqrt(2))
move_x, move_y = expm(1j * K * xi_x), expm(1j * K * xi_y)


def centre_operators(kx, ky):
    clock = np.diag(np.exp(1j * (ky + 2 * np.pi * np.arange(q) / q)))
    shift = np.roll(np.eye(q), 1, axis=0) * np.exp(1j * kx)
    return clock, shift


# x and y of the electron must commute in the product space
clock, shift = centre_operators(0.2, 0.5)
wave_x, wave_y = np.kron(move_x, clock), np.kron(move_y, shift)
commutator = (wave_x @ wave_y - wave_y @ wave_x)[:10 * q, :10 * q]
assert np.max(abs(commutator)) < 1e-8


def many_level_energies(kx, ky, strength, levels):
    clock, shift = centre_operators(kx, ky)
    half = strength / 2 * (np.kron(move_x[:levels, :levels], clock)
                           + np.kron(move_y[:levels, :levels], shift))
    kinetic = np.kron(np.diag(cyclotron * np.arange(levels)), np.eye(q))
    return np.linalg.eigvalsh(kinetic + half + half.conj().T)[:q]


# weak potential: the lowest level must reduce to the Harper matrix
weak = many_level_energies(0.2, 0.5, V0 / 1000, 12) / (hopping / 1000)
assert np.max(abs(weak - np.linalg.eigvalsh(harper(1, q, 0.2, 0.5)))) < 5e-3
assert np.max(abs(many_level_energies(0, 0, V0, 12)
                  - many_level_energies(0, 0, V0, 20))) < 1e-6
ks = np.linspace(0, 2 * np.pi / q, 13)
full = np.array([many_level_energies(a, b, V0, 12) for a in ks for b in ks])
full_low, full_high = full.min(axis=0), full.max(axis=0)

print(f"GaAs: period {period * 1e9:.0f} nm, V0 {V0:.2f} meV, "
      f"mass {mass_ratio:.3f} m_e")
print(f"Field for 3 flux quanta per cell: {field:.4f} T; "
      f"magnetic length {length * 1e9:.2f} nm")
print(f"Cyclotron energy: {cyclotron:.4f} meV; hopping t: {hopping:.5f} meV")
for j in range(q):
    print(f"Band {j + 1}, from lowest Landau level: Harper "
          f"{hopping * low3[j]:.4f} to {hopping * high3[j]:.4f} meV; "
          f"mixed {full_low[j]:.4f} to {full_high[j]:.4f} meV")
print(f"Total width: Harper {hopping * np.sum(high3 - low3):.4f} meV; "
      f"mixed {np.sum(full_high - full_low):.4f} meV")
for j in range(q - 1):
    print(f"Gap {j + 1}: Harper {hopping * (low3[j + 1] - high3[j]):.4f} meV; "
          f"mixed {full_low[j + 1] - full_high[j]:.4f} meV")
thermal = sc.k * temperature / meV
zeeman = g_factor * sc.physical_constants["Bohr magneton"][0] * field / meV
broadening = sc.hbar * sc.e / (mass_ratio * sc.m_e * mobility) / meV
coulomb = sc.e**2 / (4 * np.pi * sc.epsilon_0 * permittivity * length) / meV
print(f"Thermal energy at {temperature:.2f} K: {thermal:.4f} meV")
print(f"Zeeman splitting, |g|={g_factor:.2f}: {zeeman:.4f} meV")
print(f"hbar/tau at mobility {mobility * 1e4:.0e} cm2/Vs: {broadening:.4f} meV;"
      f" for a 10 times shorter lifetime {10 * broadening:.4f} meV")
print(f"Coulomb energy at the magnetic length, permittivity "
      f"{permittivity:.1f}: {coulomb:.3f} meV")
print("all assertions hold")
```

It prints:

```
Chambers relation, largest error: 2.6e-12 (t^q)
Violation for unreduced 2/4, E=1, k=(0.3,0.7): 10.215 t^4
Two-point edges against 41x41 k scan, error: 5.3e-15 t
P(E) for 1/3, coefficients of E^3,E^2,E,1: 1.000 0.000 -6.000 0.000
1/3 band 1: -2.7321 to -2.0000 t
1/3 band 2: -0.7321 to 0.7321 t
1/3 band 3: 2.0000 to 2.7321 t
1/3 total width W: 2.9282 t; q W: 8.7846 t
Semiclassical P, q=20: largest error / (4 cosh u) = 0.00354
Semiclassical P, q=40: largest error / (4 cosh u) = 0.00110
Semiclassical P, q=21: largest error / (4 cosh u) = 0.00325
Semiclassical P, q=41: largest error / (4 cosh u) = 0.00092
q=40, u=1: P = -5.5251, semiclassical -5.5239
Catalan's constant G: 0.9159656
Limit 32 G/pi: 9.329949 t; by quadrature 9.329949 t
p/q=1/10: q W = 9.91918 t, with log correction 9.83861 t
p/q=1/11: q W = 9.05810 t, with log correction 9.08604 t
p/q=1/40: q W = 9.65165 t, with log correction 9.62747 t
p/q=1/41: q W = 9.17085 t, with log correction 9.18243 t
p/q=1/100: q W = 9.56605 t, with log correction 9.55279 t
p/q=1/101: q W = 9.21212 t, with log correction 9.21885 t
p/q=1/400: q W = 9.49005 t, with log correction 9.48379 t
p/q=1/401: q W = 9.24981 t, with log correction 9.25308 t
Weighted mean for q=10,11: 9.34513 t
Weighted mean for q=40,41: 9.33112 t
Weighted mean for q=100,101: 9.33010 t
Weighted mean for q=400,401: 9.32989 t
p/q=34/55: q W = 9.32082 t
p/q=55/89: q W = 9.32904 t
p/q=89/144: q W = 9.33305 t
p/q=144/233: q W = 9.32901 t
p/q=233/377: q W = 9.32987 t
GaAs: period 100 nm, V0 0.50 meV, mass 0.067 m_e
Field for 3 flux quanta per cell: 1.2407 T; magnetic length 23.03 nm
Cyclotron energy: 2.1438 meV; hopping t: 0.14810 meV
Band 1, from lowest Landau level: Harper -0.4046 to -0.2962 meV; mixed -0.4473 to -0.3861 meV
Band 2, from lowest Landau level: Harper -0.1084 to 0.1084 meV; mixed -0.1319 to 0.0858 meV
Band 3, from lowest Landau level: Harper 0.2962 to 0.4046 meV; mixed 0.1825 to 0.3577 meV
Total width: Harper 0.4337 meV; mixed 0.4541 meV
Gap 1: Harper 0.1878 meV; mixed 0.2542 meV
Gap 2: Harper 0.1878 meV; mixed 0.0968 meV
Thermal energy at 0.05 K: 0.0043 meV
Zeeman splitting, |g|=0.44: 0.0316 meV
hbar/tau at mobility 1e+06 cm2/Vs: 0.0173 meV; for a 10 times shorter lifetime 0.1728 meV
Coulomb energy at the magnetic length, permittivity 12.9: 4.846 meV
all assertions hold
```
